Dear colleague, a normal diffusive wire of length L joins a normal reservoir at x = 0 to a superconductor at x = L, and its conductance depends on energy in a re-entrant way: it equals the normal value G_N at zero energy, rises above it, and returns to it at high energy. The six problems below derive this and end with a copper line on aluminium.

Conventions. D is the diffusion constant, E > 0 is measured from the Fermi level of the superconductor, Δ is its gap, and E_Th = ħD/L². I write u = x/L and ε = E/E_Th. A prime is a derivative with respect to the variable in use. The retarded Green function in Nambu space is the matrix g with rows (cos θ, sin θ) and (sin θ, −cos θ), where θ is a complex angle.

Premises. The wire is quasi-one-dimensional and diffusive, both contacts are transparent, there is no inelastic or pair-breaking scattering, no phase gradient and no pairing interaction in the wire, and E ≪ Δ. The angle then obeys the Usadel equation

ħD θ'' + 2iE sin θ = 0, with θ = 0 at x = 0 and θ = π/2 at x = L.

In the scaled variable this reads θ'' = −2iε sin θ. I take the solution to be one branch, continuous in energy, from ε = 0 to large ε.

PROBLEM 1. From the angle to the conductance

The charge part f of the distribution function obeys (M f')' = 0. Its spectral diffusion factor is M = ¼ Tr(1 + g g†), where 1 is the unit matrix. Find M and the conductance at energy E.

Solution. Write θ = α + iβ with real α and β. Each row of g has squared norm |cos θ|² + |sin θ|² = cosh 2β. Hence Tr(g g†) = 2 cosh 2β, and

M = ¼(2 + 2 cosh 2β) = cosh² β = cosh²(Im θ).

The kinetic equation says that the spectral current j = −G_N L M f' does not depend on x. The factor G_N L is fixed by the normal wire, where M = 1. Divide by M and integrate from the reservoir, where f = f₀, to the superconductor, where f = 0 for E < Δ:

j (1/L) ∫ dx / cosh²(Im θ) = G_N f₀.

The spectral conductance is G(E) = j/f₀, so

G(E) = G_N [ (1/L) ∫₀ᴸ dx / cosh²(Im θ) ]⁻¹.

The wire acts as a series of slices, and each slice has its local conductivity raised by cosh²(Im θ).

PROBLEM 2. Zero energy, and a lower bound

Show that G(0) = G_N and that G(E) > G_N for every E > 0 within the premises.

Solution. At ε = 0 the equation is θ'' = 0, and the boundary values give θ = πu/2. This angle is real, so cosh²(Im θ) = 1 everywhere and G(0) = G_N. Pair correlations fill the wire, yet the conductance is the normal one.

For ε > 0 the integrand 1/cosh²(Im θ) is at most 1, so G ≥ G_N. Equality would need Im θ = 0 along the whole wire. Then θ'' would be real while −2iε sin θ would be imaginary, so both would vanish. That forces sin θ = 0 everywhere and contradicts θ = π/2 at the superconductor. The inequality is therefore strict.

PROBLEM 3. The rise at small energy

Find the leading term of G/G_N − 1 for ε ≪ 1.

Solution. Put θ = πu/2 + iεφ(u) + terms of order ε². To first order in ε,

φ'' = −2 sin(πu/2), with φ(0) = φ(1) = 0.

Two integrations and the boundary values give

φ(u) = (8/π²) [ sin(πu/2) − u ].

The second-order correction to θ obeys a real equation with zero boundary values, so it is real. Thus Im θ = εφ up to order ε³. With 1/cosh² β = 1 − β² + …, the formula of Problem 1 becomes

G/G_N = 1 + ε² ∫₀¹ φ² du + …

Three elementary integrals are needed:

∫₀¹ sin²(πu/2) du = 1/2, ∫₀¹ u² du = 1/3, ∫₀¹ u sin(πu/2) du = 4/π².

They combine to 1/2 + 1/3 − 8/π² = 5/6 − 8/π². Therefore

G/G_N = 1 + A (E/E_Th)² + …, A = (8/π²)² (5/6 − 8/π²) = 0.0150.

The coefficient is small because φ vanishes at both ends and sin(πu/2) stays close to u in between.

PROBLEM 4. The return at large energy

Find the leading term of G/G_N − 1 for ε ≫ 1.

Solution. Let s = 1 − u be the scaled distance from the superconductor, and set k = (1 − i)√ε. Since k² = −2iε, the equation is θ'' = k² sin θ. For large ε the angle decays before it reaches the reservoir, so I solve on a half-line with θ → 0 far away. Multiply by θ' and integrate, with the constant fixed far away:

(θ')² = 2k²(1 − cos θ) = 4k² sin²(θ/2).

The decaying root is θ' = −2k sin(θ/2). Since the derivative of ln tan(θ/4) is θ'/(2 sin(θ/2)), it equals −k. With θ = π/2 at s = 0,

tan(θ/4) = tan(π/8) e^(−ks).

The length enters through z = s√ε alone, because ks = (1 − i)z. From 1 − 1/cosh² β = tanh² β, the formula of Problem 1 gives

1 − G_N/G = ∫₀¹ tanh²(Im θ) du → C/√ε,

C = ∫₀^∞ tanh²{ Im[ 4 arctan( tan(π/8) e^(−(1−i)z) ) ] } dz = 0.293.

Hence

G/G_N = 1 + C √(E_Th/E) + terms of order E_Th/E.

The slices with raised conductivity lie within a length of order √(ħD/E) from the superconductor. Their share of the wire shrinks as 1/√E, and the excess conductance shrinks with it.

PROBLEM 5. The maximum

Show that G has a maximum at a finite energy, and locate it.

Solution. By Problems 2 to 4, G exceeds G_N for E > 0 and tends to G_N both for E → 0 and for E → ∞. A continuous function with these properties has a maximum in between. Its position needs the angle at intermediate energy, and the Jacobi elliptic functions supply it.

Let ψ(X) = am(X|μ) be the Jacobi amplitude with parameter μ, Λ = Λ(μ) the complete elliptic integral of the first kind, and Λ' = Λ(1 − μ). The amplitude has derivative dn(X|μ) and obeys ψ'' = −(μ/2) sin 2ψ. Therefore

θ(u) = π + 2ψ(X), X = k(u − a)/√μ, a = Λ√μ/k

solves θ'' = k² sin θ. It also gives θ(0) = π + 2ψ(−Λ) = 0. The standard expansion

dn(X|μ) = (π/2Λ') Σ sech[ π(X − 2nΛ)/(2Λ') ], summed over all integers n,

turns θ' into a sum of peaks at odd multiples of a. Define

κ = πk/(2Λ'√μ) and Q = e^(−κa).

Integrate the peaks from 0 to u, taking those at +na and −na together:

θ(u) = 4 Σ [ arctan(Qⁿ e^(κu)) − arctan(Qⁿ e^(−κu)) ], n = 1, 3, 5, …

The theta-function formulas for Λ' and √μ, with nome Q², give

κ = k / (1 − 2Q² + 2Q⁸ − …)².

These relations are continued analytically from real to complex parameters. One complex unknown, Q, remains, and the condition θ(1) = π/2 fixes it. Solved for the largest term, that condition reads

Q = e^(−κ) tan{ π/8 − Σ₍ₙ₌₃,₅,…₎ arctan(Qⁿ e^κ) + Σ₍ₙ₌₁,₃,…₎ arctan(Qⁿ e^(−κ)) }.

Start from the value that Problem 4 suggests, Q = tan(π/8) e^(−k), and insert it repeatedly on the right. I keep n = 1, 3, 5 and the two powers of Q written in κ, and make four rounds. Two integrations of the Usadel equation with its boundary values give a relation for the midpoint,

θ(1/2) = π/4 + iε ∫₀¹ min(u, 1 − u) sin θ du.

For ε = 4, 5 and 6 the mismatch in θ(1) and the mismatch in this relation are both below 10⁻⁴. The integral of Problem 1 yields

E = 4 E_Th: G/G_N = 1.136
E = 5 E_Th: G/G_N = 1.146
E = 6 E_Th: G/G_N = 1.143

The middle value is the largest, so a maximum lies between 4 E_Th and 6 E_Th. To refine it, put a parabola through the three points, with G₄, G₅, G₆ the three ratios:

ε* = 5 + (G₆ − G₄) / [ 2(2G₅ − G₄ − G₆) ] = 5.3,

G*/G_N = G₅ + (G₆ − G₄)² / [ 8(2G₅ − G₄ − G₆) ] = 1.15.

The maximum found here is near 5 E_Th, with an excess of 15 percent over the normal conductance.

PROBLEM 6. A copper line on aluminium

A copper line of length 1000 nm runs from a normal reservoir to an aluminium contact. Treat it as a model line with an assumed diffusion constant of 50 cm²/s and an assumed gap of 0.2 meV in the contact. At what bias does the conductance peak in the limit of zero temperature, and what happens on either side?

Solution. The reservoir is at voltage V > 0 and the superconductor is grounded. With e the elementary charge, at zero temperature f₀ = 1 for 0 < E < eV and f₀ = 0 above. The current is

I = (1/e) ∫₀^(eV) G(E) dE.

For a normal wire it reduces to I = G_N V, as it must. Differentiation gives dI/dV = G(eV), so a bias sweep maps the spectral conductance directly.

The energy scale is

E_Th = ħD/L² = 3.29 µeV.

The maximum of Problem 5 then sits at

V* = ε* E_Th/e = 17 µV.

There eV*/Δ = 0.086, below one fifth, which is the sense in which E ≪ Δ is met at the peak of this model.

Now take one bias on each side. At V = 0.001 mV the ratio is eV/E_Th = 0.304, and the leading small-energy term gives an excess of

A (eV/E_Th)² = 0.14 percent.

At V = 0.03 mV the ratio is eV/E_Th = 9.12. The large-energy result in the form G/G_N = [1 − C √(E_Th/eV)]⁻¹ gives an excess of 11 percent. Both lie below the peak excess of 15 percent.

Sweeping the bias down from the higher of these values, you would see the model line's conductance first rise to its peak at V* and then fall back towards G_N as V → 0. That fall is the re-entrance.

The scale E_Th is proportional to D/L², so at fixed D a line of twice the length has its peak at one quarter of the bias. The peak height depends on neither D nor L, because G/G_N is a function of E/E_Th alone. In the limit of zero temperature, and under the premises stated at the start, a measured peak bias V* therefore returns the diffusion constant of your line as D = eV*L²/(ħε*).